# Where does unit sticking enter the void profile at pinch-off, and what changes without it?

## Question

A long trench of width $s$ lies between two lines of height $H$. Take line-of-sight deposition with a two-dimensional cosine flux, unit sticking, and view factors frozen at their initial values. The mouth then closes when the film on the flat tops reaches the thickness $t_c=s$, and it leaves a void of width

$$w(z)=\frac{s\,z}{\sqrt{z^2+s^2}}$$

at depth $z$ below the original tops of the lines, for depths that lie above the deposit on the floor.

I cannot find the step that uses unit sticking. A sticking probability $\beta<1$ multiplies the growth rate on the walls and on the flat tops alike, so it seems to cancel from a result stated in terms of the flat thickness. Does it? If it does not, what is the first correction, and how large is it for SiO₂ deposited over a space of 1 µm between lines 2 µm tall?

## Answer

That factor does cancel, but $\beta$ enters a second time: the particles that fail to stick form a new source inside the trench. With $\varepsilon=1-\beta$, this source makes the mouth of your trench close at $t_c=s\,(1-0.272\,\varepsilon)$ to first order in $\varepsilon$, and it narrows the void.

### Premises

The trench is infinitely long, with walls at $x=0$ and $x=s$, its mouth at $z=0$ and its floor at $z=H$.

1. Particles travel in straight lines without colliding. A uniform source delivers the flux $\Gamma_0$ to a horizontal surface. The share $\tfrac12\cos\varphi\,d\varphi$ of it arrives within $d\varphi$ of the angle $\varphi$, measured from the normal in the plane of the cross-section.
2. At each impact a particle sticks with the same probability $\beta$, where $0<\beta\le1$. If it sticks, it adds a volume $\Omega$ to the film at the point of impact.
3. A particle that does not stick leaves the point of impact at once with the same cosine law, whatever direction it came from.
4. View factors are frozen. All fluxes are computed for the bare rectangular trench, and thickness is measured along the normal of the bare surface.

Your result is the case $\beta=1$. I drop that value and keep all four premises, so every result below belongs to the model with frozen view factors.

An emitter that obeys the cosine law is equally bright from all directions. Suppose a surface element of any orientation sees an emitter of flux $B$ within $d\varphi$ of the angle $\varphi$ from its own normal. It then receives

$$d\Gamma=\tfrac12B\cos\varphi\,d\varphi=\tfrac12B\,d(\sin\varphi).\tag{1}$$

The source counts as an emitter with $B=\Gamma_0$ that fills the mouth.

### Where unit sticking enters

A wall point at depth $z$ sees the source between the vertical, where $\sin\varphi=1$, and the opposite rim, where $\sin\varphi=u(z)$. By (1), its direct flux in units of $\Gamma_0$ is

$$F_w(z)=\tfrac12\,[1-u(z)],\qquad u(z)=\frac{z}{\sqrt{z^2+s^2}}.\tag{2}$$

A floor point sees the source between the two rims, which gives

$$F_b(x)=\frac12\left[\frac{x}{\sqrt{x^2+H^2}}+\frac{s-x}{\sqrt{(s-x)^2+H^2}}\right].\tag{3}$$

The subscripts $w$ and $b$ denote wall and floor. A symbol without a subscript denotes the function on the whole perimeter of the trench.

The flat tops see the source and no other surface, so they receive $\Gamma_0$ for any $\beta$. After a time $\tau$ they carry the thickness $t=\beta\Omega\Gamma_0\tau$. A point in the trench that receives the total flux $g\,\Gamma_0$ carries $\beta\Omega g\Gamma_0\tau=g\,t$. This is the cancellation you found.

The two walls grow alike, so the open width is $s-2t\,g_w(z)$. Setting it to zero at $z=0$ gives the closing thickness, the void width, and the thickness $b$ at the centre of the floor at that moment:

$$t_c=\frac{s}{2g_w(0)},\qquad w(z)=s\left[1-\frac{g_w(z)}{g_w(0)}\right],\qquad b=t_c\,g_b(s/2).\tag{4}$$

**Unit sticking enters in the next step, which sets $g=F$.** That step equates the total flux with the direct flux, so it counts no particle arriving from another part of the trench. With $F_w(0)=\tfrac12$ it turns (4) into $t_c=s$ and $w=s\,u(z)$, which is your result.

### The flux balance with re-emission

A point that receives $g\Gamma_0$ re-emits $\varepsilon g\Gamma_0$. Equation (1) says how much of this reaches any other point.

Seen from a wall point at depth $z$, a point of the opposite wall at depth $z'$ has $\sin\varphi=\zeta/\sqrt{\zeta^2+s^2}$, with $\zeta=z'-z$. A floor point at distance $x$ from the wall has $|\sin\varphi|=h/\sqrt{h^2+x^2}$, where $h=H-z$ is the height of the wall point. Differentiating with respect to $z'$ and $x$ and halving the magnitudes gives the kernels

$$k_1(\zeta)=\frac{s^2}{2(\zeta^2+s^2)^{3/2}},\qquad k_2(x,h)=\frac{x\,h}{2(x^2+h^2)^{3/2}}.\tag{5}$$

Seen from the floor, a wall point has $|\sin\varphi|=x/\sqrt{x^2+h^2}$, and differentiating with respect to $h$ gives the same $k_2$. The total flux is the direct flux plus the re-emitted flux:

$$g=F+\varepsilon Kg,\tag{6}$$

where

$$(Kg)_w(z)=\int_0^H k_1(z'-z)\,g_w(z')\,dz'+\int_0^s k_2(x,H-z)\,g_b(x)\,dx,$$

$$(Kg)_b(x)=\int_0^H\big[k_2(x,H-z)+k_2(s-x,H-z)\big]\,g_w(z)\,dz.$$

Every direction from a point in the trench ends either on the mouth or on another surface, and the weights in (1) add up to one. Applied to the constant function 1, the operator therefore gives

$$K1=1-F.\tag{7}$$

The kernels are non-negative, and for finite $H$ the function $F$ has a positive minimum $F_{\min}$. By (7), $K$ multiplies the largest magnitude of a function by at most $1-F_{\min}<1$. The contraction theorem then gives (6) a unique bounded solution for $0\le\varepsilon\le1$:

$$g=F+\varepsilon KF+\varepsilon^2K^2F+\dots\tag{8}$$

The term in $\varepsilon^n$ counts the particles that arrive after $n$ re-emissions.

No term is negative, so $g$ rises with $\varepsilon$. At $\varepsilon=1$, equation (7) shows that $g=1$ is the solution. Hence $t_c$ falls monotonically from $s$ at unit sticking towards $s/2$ as $\beta\to0$, and in that limit the void width tends to zero.

### The first correction

Write $G=KF$, so that $g=F+\varepsilon G+O(\varepsilon^2)$. The direct flux $F_w$ decreases with depth and has the slope $-1/(2s)$ at the mouth, while $G_w$ is bounded and has a finite slope there. For small enough $\varepsilon$, the wall deposit is therefore still thickest at the mouth, and the mouth closes first.

Expanding (4) with $F_w(0)=\tfrac12$ and $2F_w=1-u$ gives, up to terms of order $\varepsilon^2$,

$$\boxed{t_c=s\,\big[1-2\varepsilon\,G_w(0)\big]}\tag{9}$$

$$\boxed{w(z)=s\,u(z)-2\varepsilon s\,\big\{G_w(z)-[1-u(z)]\,G_w(0)\big\}}\tag{10}$$

$$b=s\,F_b(s/2)+\varepsilon s\,\big[G_b(s/2)-2G_w(0)\,F_b(s/2)\big].\tag{11}$$

The two terms in the braces of (10) have opposite effects. The first is the extra deposit of re-emitted particles, which narrows the void. The second is the direct deposit that is no longer laid down because the mouth closes at a smaller flat thickness, and it widens the void.

The part of $G_w(0)$ that comes from the opposite wall has a closed form. At $z=0$ we have $k_1(z')\,dz'=\tfrac12\,du$ and $F_w=\tfrac12(1-u)$, so this part is $\tfrac14\int(1-u)\,du$ taken from $0$ to $u_H=H/D$, with $D=\sqrt{H^2+s^2}$. Thus

$$G_w(0)=\frac14\left(u_H-\frac{u_H^2}{2}\right)+\int_0^s k_2(x,H)\,F_b(x)\,dx.\tag{12}$$

In the floor term, the kernel integrates to $\tfrac12(1-u_H)$. The function $F_b$ is concave and symmetric about the centre, so it lies between its corner value $s/(2D)$ and its central value $s/\sqrt{s^2+4H^2}$. The floor term therefore vanishes as $H/s\to\infty$, while $u_H\to1$. A deep trench has $G_w(0)\to\tfrac18$ and, to first order,

$$t_c=s\left(1-\frac{\varepsilon}{4}\right).$$

### Where the re-emitted particles go

Let $d\ell$ be the length element along both walls and the floor. Integrating (2) and (3) gives

$$\int F\,d\ell=(H-D+s)+(D-H)=s,$$

so first impacts are distributed as $F\,d\ell/s$. A particle re-emitted at a point escapes with probability $F$, because it leaves by the cosine law and the mouth occupies the same angles as before. Of the particles re-emitted after their first impact, the fraction that escapes is

$$P=\frac1s\int F^2\,d\ell.$$

The rest strike the trench again, so $\int G\,d\ell=s(1-P)$. At a given flat thickness, the deposit integrated along the perimeter thus gains the fraction $\varepsilon(1-P)$, whereas the deposit at the mouth gains the fraction $2\varepsilon G_w(0)$. At closure, to first order,

$$t_c\int g\,d\ell=s^2\,\big\{1+\varepsilon\,[\,1-P-2G_w(0)\,]\big\}.\tag{13}$$

### The size in your trench

For $s$ = 1 µm and $H$ = 2 µm, the opposite wall contributes 0.124 to (12) and the floor contributes 0.0125. Their sum is $G_w(0)$ = 0.136.

I represent the oxide by one depositing species with an assumed sticking probability $\beta$ = 0.8, so that $\varepsilon$ = 0.2. The values that follow are those of this model oxide.

By (9), the mouth closes at a flat thickness of 946 nm instead of 1000 nm, a reduction of 5.4%. Evaluating $G_w(z)$ by quadrature and inserting it in (10) gives these widths:

| Depth $z$ (µm) | $G_w(z)$ | $w$ at $\beta=1$ (nm) | First-order change (nm) | Narrowing (%) |
|---|---|---|---|---|
| 0.25 | 0.159 | 243 | -22.4 | 9.2 |
| 0.5 | 0.169 | 447 | -37.7 | 8.4 |
| 1 | 0.162 | 707 | -48.7 | 6.9 |
| 1.5 | 0.154 | 832 | -52.4 | 6.3 |

The extra deposit outweighs the earlier closure at all four depths. Down the table the narrowing grows in nanometres and shrinks as a fraction of the width.

At the centre of the floor, $F_b$ = 0.243 and $G_b$ = 0.102. Equation (11) raises the floor deposit from 243 nm to 250 nm. Its surface lies at a depth of 1.75 µm, below all the tabulated depths.

The escape fraction is $P$ = 0.266. The coefficient $1-P$ = 0.734 for the whole perimeter exceeds the coefficient $2G_w(0)$ = 0.272 for the mouth. By (13), the integrated deposit at closure is therefore 9.2% larger than at unit sticking, although the flat film is thinner.

### What the first order leaves out

The sum of the higher terms in (8) follows from solving (6) directly. Divide the walls and the floor into strips 50 nm wide and take $g$ constant on each. By (1), the weight of a strip is half the change of $\sin\varphi$ across it. Imposing (6) at the strip midpoints gives a linear system, and inserting its solution in the right side of (6) gives $g$ at any other point. For $\beta$ = 0.8, doubling the strip width changes $t_c$ and the void width at $z=s$ by less than 1 nm.

The table compares the two calculations for that sticking probability and for two further assumed values:

| $\beta$ | $t_c$, first order (nm) | $t_c$, all orders (nm) | $w(s)$, first order (nm) | $w(s)$, all orders (nm) |
|---|---|---|---|---|
| 0.8 | 946 | 942 | 658 | 652 |
| 0.5 | 864 | 835 | 585 | 531 |
| 0.1 | 755 | 603 | 488 | 183 |

In each row the higher orders lower both quantities further, and the gap widens from row to row as $\beta$ falls.

At $\beta$ = 0.8, the higher orders add 6.6% to the first-order change in $t_c$. At each of the four tabulated depths they add less than a fifth to the first-order change in the width. On the floor, where the two first-order terms in (11) partly cancel, they add 47% to the change and give $b$ = 253 nm.

With all orders included, the model oxide closes the mouth at a flat thickness 58 nm below the unit-sticking value, and the void at depth $z=s$ is 55 nm narrower. A single re-emission, as given by (9) and (10), accounts for 54 nm and 49 nm of these changes.